# Franz two-band versus single-band parabolic tunnelling at midgap: test program

```python
# RESULT UNDER TEST: at midgap, for equal electron and hole masses m, the
# Franz two-band decay constant is kappa_F = sqrt(m*Eg/2)/hbar, while a single
# parabolic band of the same edge mass gives kappa_P = sqrt(2)*kappa_F.
# Symbols: Eg gap, d film thickness, P interband coupling (eV nm),
# kappa amplitude decay constant (1/nm), T transmission probability.
# Energies are in eV from midgap, lengths in nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from mpmath import nsum, inf

gap, mass, thickness = 6.0, 0.4, 2.0
cycle, temperature, bias = 0.1, 300.0, 0.5
roughness, eps_r = 0.1, 3.0
free_kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
kin = free_kin / mass                                # hbar^2/(2 m), eV nm^2
coupling = np.sqrt(kin * gap)


def kappa_parabolic(energy=0.0):
    return np.sqrt((gap / 2 - energy) / kin)


def kappa_franz(energy=0.0, hole_mass=mass):
    kc2 = (gap / 2 - energy) / kin
    kv2 = (gap / 2 + energy) * hole_mass / free_kin
    return 1 / np.sqrt(1 / kc2 + 1 / kv2)


def chain_transmission(onsite, hop, energy, z_left, z_right):
    """Green's-function transmission of a chain between two uniform leads;
    z is the energy measured from the site level of each lead."""
    n = len(onsite)
    a = np.diag(energy - onsite).astype(complex)
    a += hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    width = []
    for site, z in ((0, z_left), (n - 1, z_right)):
        root = np.sqrt(hop**2 - z**2 / 4)
        a[site, site] -= z / 2 - 1j * root
        width.append(2 * root)
    source = np.zeros(n, dtype=complex)
    source[-1] = 1
    return width[0] * width[1] * abs(np.linalg.solve(a, source)[0])**2


def two_band_T(d, energy=0.0, volt=0.0, step=0.01):
    n = round(d / step)
    i = np.arange(n)
    onsite = gap / 2 * (-1.0)**i - volt * (i + 0.5) / n
    return chain_transmission(onsite, coupling / (2 * step), energy,
                              energy, energy + volt)


def one_band_T(d, energy=0.0, volt=0.0, step=0.01, lead_kinetic=gap / 2):
    n = round(d / step)
    hop = kin / step**2
    onsite = gap / 2 + 2 * hop - volt * (np.arange(n) + 0.5) / n
    return chain_transmission(onsite, hop, energy, lead_kinetic - 2 * hop,
                              lead_kinetic + volt - 2 * hop)


def measured_decay(model, **options):
    """Decay constant from the thickness slope of ln T between 2 and 3 nm."""
    return np.log(model(2.0, **options) / model(3.0, **options)) / 2


def hamiltonian(k, p, remote=0.0, common=0.0):
    diagonal = gap / 2 + remote * k**2
    return np.array([[diagonal + common * k**2, p * k],
                     [p * k, -diagonal + common * k**2]])


def edge_masses(p, remote=0.0, common=0.0):
    k = 0.02
    low, high = np.linalg.eigvalsh(hamiltonian(k, p, remote, common))
    return (free_kin * k**2 / (high - gap / 2),
            free_kin * k**2 / (-gap / 2 - low))


def secular_decay(p, remote=0.0, common=0.0):
    """Smallest kappa with det H(i kappa) = 0, i.e. a state at midgap."""
    def det(q):
        return np.linalg.det(hamiltonian(1j * q, p, remote, common)).real
    return brentq(det, 0.0, kappa_parabolic())


# Edge masses of the symmetric two-band model
me_fit, mh_fit = edge_masses(coupling)
assert abs(me_fit / mass - 1) < 1e-4 and abs(mh_fit / mass - 1) < 1e-4

# Decay constants: discretised films against formulas (error of order step^2)
kF, kP = kappa_franz(), kappa_parabolic()
kF_num, kP_num = measured_decay(two_band_T), measured_decay(one_band_T)
assert abs(kF_num / kF - 1) < 1e-3
assert abs(kP_num / kP - 1) < 1e-3
assert abs(kP_num / kF_num - np.sqrt(2)) < 2e-3
kF_fine = measured_decay(two_band_T, step=0.005)
assert abs(kF_fine - kF) < 0.5 * abs(kF_num - kF)

# Away from midgap
ratio_off = {}
for energy in (-1.0, 1.0):
    two = measured_decay(two_band_T, energy=energy)
    one = measured_decay(one_band_T, energy=energy)
    assert abs(two / kappa_franz(energy) - 1) < 2e-3
    ratio_off[energy] = one / two
    assert abs(one / two - np.sqrt(gap / (gap / 2 + energy))) < 4e-3

# Full transmission with matched contacts
T2, T1 = two_band_T(thickness), one_band_T(thickness)
assert abs(T2 * np.cosh(kF * thickness)**2 - 1) < 0.02
assert abs(T1 * np.cosh(kP * thickness)**2 - 1) < 0.02
gain = np.exp(2 * (kP - kF) * thickness)
assert abs(T2 / T1 / gain - 1) < 0.03
contact_kinetic = 10.0
T1_contact = one_band_T(thickness, lead_kinetic=contact_kinetic)
kP_contact = measured_decay(one_band_T, lead_kinetic=contact_kinetic)
assert abs(kP_contact / kP_num - 1) < 1e-4

# Remote-band share of the inverse edge mass
remote_ratio = {}
for share in (0.25, 0.5, 0.75, 0.9):
    p = np.sqrt((1 - share) * kin * gap)
    assert abs(edge_masses(p, remote=share * kin)[0] / mass - 1) < 1e-3
    remote_ratio[share] = kP / secular_decay(p, remote=share * kin)
    assert abs(remote_ratio[share] - np.sqrt(1 + np.sqrt(1 - share**2))) < 1e-7

# Bare kinetic term: same electron mass, heavier hole. The model's lower band
# then turns upward and crosses midgap at a real k of about 16 1/nm; this large-k
# artefact is excluded, and only the evanescent root is used
p_bare = np.sqrt((kin - free_kin) * gap)
me_asym, mh_asym = edge_masses(p_bare, common=free_kin)
assert abs(me_asym / mass - 1) < 1e-3
assert abs(1 / me_asym - 1 / mh_asym - 2) < 1e-3
k_asym = secular_decay(p_bare, common=free_kin)
kF_asym = kappa_franz(hole_mass=mh_asym)
assert kF < k_asym < kP

# Bias, computed directly from the tilted films
bias2 = two_band_T(thickness, volt=bias) / T2
bias1 = one_band_T(thickness, volt=bias) / T1
assert abs(np.log(bias2)) < abs(np.log(bias1))

# Image-force narrowing: the midplane value, the smallest in the film, is used
# at every depth, so the T factor is well below that of the full image profile
image_sum = float(nsum(lambda n: (-1)**(int(n) + 1) / n, [1, inf]))
assert abs(image_sum - np.log(2)) < 1e-8
image_energy = sc.e * image_sum / (4 * np.pi * sc.epsilon_0 * eps_r
                                   * thickness * 1e-9)
k_image = (gap - 2 * image_energy) / (2 * coupling)
image_gain = np.exp(2 * (kF - k_image) * thickness)


def rough_gain(kappa):
    def integrand(x):
        return (np.exp(-x**2 / (2 * roughness**2) - 2 * kappa * x)
                / (roughness * np.sqrt(2 * np.pi)))
    return quad(integrand, -10 * roughness, 10 * roughness)[0]


def apparent_decay(kappa):
    """Half the negative thickness slope of the log of the summed current."""
    def log_current(d):
        value = quad(lambda k: k * np.exp(-2 * d * (np.hypot(kappa, k) - kappa)),
                     0, 30, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
        return np.log(value) - 2 * kappa * d
    h = 0.01
    return (log_current(thickness - h) - log_current(thickness + h)) / (4 * h)


kT = sc.k * temperature / sc.e


def thermal_gain(kappa_function):
    start = kappa_function(0.0)

    def integrand(e):
        weight = 1 / (4 * kT * np.cosh(e / (2 * kT))**2)
        return weight * np.exp(-2 * thickness * (kappa_function(e) - start))
    return quad(integrand, -25 * kT, 25 * kT, epsabs=1e-11, limit=200)[0]


rough2, rough1 = rough_gain(kF), rough_gain(kP)
app2, app1 = apparent_decay(kF), apparent_decay(kP)
for kappa, rough, app in ((kF, rough2, app2), (kP, rough1, app1)):
    assert abs(rough / np.exp(2 * kappa**2 * roughness**2) - 1) < 1e-6
    formula = kappa + 1 / thickness - kappa / (2 * kappa * thickness + 1)
    assert abs(app - formula) < 1e-4
heat2, heat1 = thermal_gain(kappa_franz), thermal_gain(kappa_parabolic)
phase = np.pi * kT * 2 * thickness * kP / gap
assert abs(heat1 - phase / np.sin(phase)) < 2e-3   # linearised exponent
assert heat2 < heat1

print(f"Gap: {gap:.1f} eV; midgap barrier: {gap/2:.1f} eV")
print(f"Edge mass (electron = hole): {mass:.2f} m0")
print(f"Thickness: {thickness:.1f} nm; growth per cycle: {cycle:.1f} nm")
print(f"hbar^2/(2m): {kin:.5f} eV nm^2")
print(f"Interband coupling P: {coupling:.4f} eV nm")
print(f"Edge masses by diagonalization: {me_fit:.4f}, {mh_fit:.4f} m0")
print(f"Franz decay constant, formula: {kF:.4f} 1/nm = {kF*1e9:.4e} 1/m")
print(f"Parabolic decay constant, formula: {kP:.4f} 1/nm = {kP*1e9:.4e} 1/m")
print(f"Two-band film, numerical decay constant: {kF_num:.4f} 1/nm")
print(f"One-band film, numerical decay constant: {kP_num:.4f} 1/nm")
print(f"Numerical ratio: {kP_num/kF_num:.4f}; sqrt(2): {np.sqrt(2):.4f}")
print(f"Two-band shift on halving 0.01 nm step: {kF_fine-kF_num:.2e} 1/nm")
print(f"Midgap-fitted parabolic mass: {free_kin*kF_num**2/(gap/2):.3f} m0")
print(f"Exponent 2 kappa d, Franz: {2*kF*thickness:.3f}")
print(f"Exponent 2 kappa d, parabolic: {2*kP*thickness:.3f}")
print(f"exp(-2 kappa d), Franz: {np.exp(-2*kF*thickness):.3e}")
print(f"exp(-2 kappa d), parabolic: {np.exp(-2*kP*thickness):.3e}")
print(f"Matched-contact T, two-band film: {T2:.3e}")
print(f"Matched-contact T, one-band film: {T1:.3e}")
print(f"Two-band/one-band T: numerical {T2/T1:.1f}, exponential {gain:.1f}")
print(f"T factor per growth cycle, Franz: {np.exp(-2*kF*cycle):.3f}")
print(f"T factor per growth cycle, parabolic: {np.exp(-2*kP*cycle):.3f}")
for energy, ratio in ratio_off.items():
    print(f"Decay ratio at {energy:+.1f} eV from midgap: {ratio:.3f}")
for share, ratio in remote_ratio.items():
    print(f"Decay ratio, remote-band share {share:.2f}: {ratio:.4f}")
print(f"With bare kinetic term: electron {me_asym:.3f}, hole {mh_asym:.3f} m0")
print(f"  secular decay constant: {k_asym:.4f} 1/nm")
print(f"  Franz interpolation: {kF_asym:.4f} 1/nm")
print(f"  parabolic/secular ratio: {kP/k_asym:.4f}")
print(f"  parabolic/Franz ratio: {kP/kF_asym:.4f}")
print(f"  T factor relative to equal masses: {np.exp(-2*(k_asym-kF)*thickness):.4f}")
print(f"Bias: {bias:.1f} V; field: {bias/thickness*10:.2f} MV/cm")
print(f"  T factor from bias, two-band: {bias2:.4f}")
print(f"  T factor from bias, one-band: {bias1:.4f}")
print(f"Midplane image energy per carrier (eps_r {eps_r:.1f}): {image_energy:.4f} eV")
print(f"  narrowed gap: {gap-2*image_energy:.4f} eV")
print(f"  decay constant: {k_image:.4f} 1/nm; T factor: {image_gain:.3f}")
print(f"Roughness: {roughness:.1f} nm rms")
print(f"  mean T factor, Franz: {rough2:.3f}; parabolic: {rough1:.3f}")
print(f"Apparent decay from current, Franz: {app2:.4f} 1/nm")
print(f"Apparent decay from current, parabolic: {app1:.4f} 1/nm")
print(f"Apparent decay ratio: {app1/app2:.4f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"  thermal T factor, Franz: {heat2:.4f}; parabolic: {heat1:.4f}")
print(f"Contact kinetic energy, matched: {gap/2:.1f} eV")
print(f"Contact kinetic energy, mismatched: {contact_kinetic:.1f} eV")
print(f"  one-band T factor from mismatch: {T1_contact/T1:.3f}")
print("OK")
```

Output:

```
Gap: 6.0 eV; midgap barrier: 3.0 eV
Edge mass (electron = hole): 0.40 m0
Thickness: 2.0 nm; growth per cycle: 0.1 nm
hbar^2/(2m): 0.09525 eV nm^2
Interband coupling P: 0.7560 eV nm
Edge masses by diagonalization: 0.4000, 0.4000 m0
Franz decay constant, formula: 3.9684 1/nm = 3.9684e+09 1/m
Parabolic decay constant, formula: 5.6121 1/nm = 5.6121e+09 1/m
Two-band film, numerical decay constant: 3.9673 1/nm
One-band film, numerical decay constant: 5.6114 1/nm
Numerical ratio: 1.4144; sqrt(2): 1.4142
Two-band shift on halving 0.01 nm step: 7.80e-04 1/nm
Midgap-fitted parabolic mass: 0.200 m0
Exponent 2 kappa d, Franz: 15.874
Exponent 2 kappa d, parabolic: 22.449
exp(-2 kappa d), Franz: 1.277e-07
exp(-2 kappa d), parabolic: 1.781e-10
Matched-contact T, two-band film: 5.129e-07
Matched-contact T, one-band film: 7.146e-10
Two-band/one-band T: numerical 717.8, exponential 717.0
T factor per growth cycle, Franz: 0.452
T factor per growth cycle, parabolic: 0.325
Decay ratio at -1.0 eV from midgap: 1.732
Decay ratio at +1.0 eV from midgap: 1.225
Decay ratio, remote-band share 0.25: 1.4029
Decay ratio, remote-band share 0.50: 1.3660
Decay ratio, remote-band share 0.75: 1.2890
Decay ratio, remote-band share 0.90: 1.1983
With bare kinetic term: electron 0.400, hole 2.000 m0
  secular decay constant: 4.8827 1/nm
  Franz interpolation: 5.1232 1/nm
  parabolic/secular ratio: 1.1494
  parabolic/Franz ratio: 1.0954
  T factor relative to equal masses: 0.0258
Bias: 0.5 V; field: 2.50 MV/cm
  T factor from bias, two-band: 1.0624
  T factor from bias, one-band: 2.5835
Midplane image energy per carrier (eps_r 3.0): 0.1664 eV
  narrowed gap: 5.6673 eV
  decay constant: 3.7483 1/nm; T factor: 2.411
Roughness: 0.1 nm rms
  mean T factor, Franz: 1.370; parabolic: 1.877
Apparent decay from current, Franz: 4.2332 1/nm
Apparent decay from current, parabolic: 5.8728 1/nm
Apparent decay ratio: 1.3873
Temperature: 300 K; kT: 0.02585 eV
  thermal T factor, Franz: 1.0019; parabolic: 1.0163
Contact kinetic energy, matched: 3.0 eV
Contact kinetic energy, mismatched: 10.0 eV
  one-band T factor from mismatch: 0.709
OK
```
